# Why a ballistic breakdown spot heats its anode more: test program

```python
"""
Result under test: at zero temperature a ballistic spot whose transmission T(E)
increases with energy across the bias window puts more than half of I*V in the
anode.  Share s = P_anode/(I V) = integral (E-mu_A) T dE / (eV integral T dE).

Symbols: mu_C, mu_A = cathode and anode Fermi energies, mu_C - mu_A = eV.
Energy zero = middle of the window.  Barrier top = phi, curvature energy =
hbar*omega, alpha = 2 pi/(hbar omega), T = 1/(1+exp(-alpha (E-phi))).
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit, jn_zeros

GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(300)


def integrate(function, low, high):
    energy = 0.5 * (high + low) + 0.5 * (high - low) * GAUSS_X
    return 0.5 * (high - low) * np.sum(GAUSS_W * function(energy))


def window_and_share(transmission, bias, low=None):
    """Integral of T over the supplied energies, and the anode share."""
    mu_c, mu_a = bias / 2, -bias / 2
    low = mu_a if low is None else low
    area = integrate(transmission, low, mu_c)
    heat = integrate(lambda e: (e - mu_a) * transmission(e), low, mu_c)
    return area, heat / (bias * area)


# ---------- test: heat in each lead from many-electron time evolution ----------
def chain_experiment():
    """Two partly filled chains joined through one site; hopping = 1, hbar = 1."""
    n, level, joint = 400, 0.9, 0.6
    diagonal = np.zeros(2 * n + 1)
    diagonal[n] = level
    hopping = -np.ones(2 * n)
    hopping[n - 1] = hopping[n] = -joint
    values, vectors = eigh_tridiagonal(diagonal, hopping)
    index = np.arange(1, n + 1)
    modes = np.sqrt(2 / (n + 1)) * np.sin(
        np.outer(index, index) * np.pi / (n + 1))
    fill_c, fill_a = 232, 168
    mu_c, mu_a = [-2 * np.cos((f + 0.5) * np.pi / (n + 1))
                  for f in (fill_c, fill_a)]
    occupied = np.zeros((2 * n + 1, fill_c + fill_a))
    occupied[:n, :fill_c] = modes[:, :fill_c]
    occupied[n + 1:, fill_c:] = modes[:, :fill_a]
    projected = vectors.T @ occupied

    def lead_heat_content(time):
        phi = vectors @ (np.exp(-1j * values * time)[:, None] * projected)
        result = []
        for part, mu in ((phi[:n], mu_c), (phi[n + 1:], mu_a)):
            number = np.sum(np.abs(part) ** 2)
            energy = -2 * np.sum((part[:-1].conj() * part[1:]).real)
            result.append(energy - mu * number)
        return np.array(result)

    start, stop = 100.0, 350.0
    rates = (lead_heat_content(stop) - lead_heat_content(start)) / (stop - start)

    def transmission(e):
        root = np.sqrt(4 - e ** 2)
        self_energy = joint ** 2 * (e - 1j * root) / 2
        return (joint ** 2 * root) ** 2 / np.abs(e - level - 2 * self_energy) ** 2

    predicted = np.array([
        integrate(lambda e: (mu_c - e) * transmission(e), mu_a, mu_c),
        integrate(lambda e: (e - mu_a) * transmission(e), mu_a, mu_c),
    ]) / (2 * np.pi)
    return rates, predicted


chain_rates, chain_predicted = chain_experiment()
assert np.all(np.abs(chain_rates / chain_predicted - 1) < 0.02), (
    chain_rates, chain_predicted)
chain_share = chain_rates[1] / chain_rates.sum()
chain_share_predicted = chain_predicted[1] / chain_predicted.sum()
assert chain_share > 0.5


# ---------- test: parabolic barrier from the Schroedinger equation ----------
def parabola_numeric(eps):
    """psi'' + (xi^2 + 2 eps) psi = 0, outgoing wave on the right."""
    edge = 12.0
    k = np.sqrt(edge ** 2 + 2 * eps)
    slope = edge / k
    psi = 1 / np.sqrt(k) + 0j
    initial = [psi, (1j * k - slope / (2 * k)) * psi]
    answer = solve_ivp(lambda x, y: [y[1], -(x * x + 2 * eps) * y[0]],
                       (edge, -edge), initial, method="DOP853",
                       rtol=1e-9, atol=1e-11)
    psi, derivative = answer.y[:, -1]
    incoming = np.sqrt(k) * (derivative - slope / (2 * k) * psi
                             + 1j * k * psi) / (2j * k)
    return 1 / abs(incoming) ** 2


parabola_error = 0.0
for eps in (-1.3, -0.8, -0.3, 0.0, 0.4):
    ratio = parabola_numeric(eps) / expit(2 * np.pi * eps)
    parabola_error = max(parabola_error, abs(ratio - 1))
assert parabola_error < 1e-3, parabola_error

# ---------- test: random increasing transmissions, and a reversed case ----------
rng = np.random.default_rng(7)
bins = 200
position = (np.arange(bins) + 0.5) / bins        # (E - mu_A)/eV
lowest_random = 1.0
for trial in range(2000):
    steps = np.sort(rng.random(bins) ** rng.uniform(0.05, 8))
    lowest_random = min(lowest_random, position @ steps / steps.sum())
assert lowest_random > 0.5


def low_resonance(e):
    return 0.1 ** 2 / ((e + 0.3) ** 2 + 0.1 ** 2)


resonance_share = window_and_share(low_resonance, 1.0)[1]
assert resonance_share < 0.5

# ---------- worked example: soft breakdown spot in SiO2 ----------
bias = 1.0
phi = 0.8
hbar_omega = 1.0
mass_ratio = 0.5
thickness = 2.5
alpha = 2 * np.pi / hbar_omega
mu_c, mu_a = bias / 2, -bias / 2
hbar2_over_m = (const.hbar ** 2 / (mass_ratio * const.m_e)
                / const.e * 1e18)                 # eV nm^2
stiffness = hbar_omega ** 2 / hbar2_over_m        # m omega^2, eV/nm^2
quantum = 2 * const.e ** 2 / const.h              # siemens


def spot(e, top=phi):
    return expit(alpha * (e - top))


area, share = window_and_share(spot, bias)
current = quantum * area                          # ampere
power = current * bias                            # watt
power_anode = share * power
power_cathode = quantum * integrate(lambda e: (mu_c - e) * spot(e), mu_a, mu_c)
assert abs((power_anode + power_cathode) / power - 1) < 1e-10
closed_area = np.log((1 + np.exp(alpha * (mu_c - phi)))
                     / (1 + np.exp(alpha * (mu_a - phi)))) / alpha
assert abs(closed_area / area - 1) < 1e-10
paired = integrate(lambda x: x * (spot(x) - spot(-x)), 0, bias / 2)
assert abs(0.5 + paired / (bias * area) - share) < 1e-10


def share_bound(u):
    return 1 / (1 - np.exp(-u)) - 1 / u


bound = share_bound(alpha * bias)
for top in (-0.5, 0.0, 0.4, 0.8, 1.2):
    trial_share = window_and_share(lambda e: spot(e, top), bias)[1]
    assert 0.5 < trial_share < bound
deep_share = window_and_share(lambda e: spot(e, 3.0), bias)[1]
assert abs(deep_share - bound) < 1e-5

small_bias = 0.05
small_share = window_and_share(spot, small_bias)[1]
small_law = 0.5 + small_bias * alpha * (1 - spot(0.0)) / 12
assert abs((small_share - 0.5) / (small_law - 0.5) - 1) < 0.01

# ---------- neglected effect: reservoirs at 300 K ----------
thermal = const.k * 300 / const.e


def occupied_difference(e):
    return expit((mu_c - e) / thermal) - expit((mu_a - e) / thermal)


reach = bias / 2 + 40 * thermal
warm_area = integrate(lambda e: spot(e) * occupied_difference(e), -reach, reach)
warm_heat = integrate(lambda e: (e - mu_a) * spot(e) * occupied_difference(e),
                      -reach, reach)
warm_share = warm_heat / (bias * warm_area)
assert warm_share > 0.5

# ---------- neglected effect: flat electrodes and voltage drop in the spot ------
band_depth = 5.0                                  # below window middle, rough
full_height = phi + band_depth
decay_length = np.sqrt(2 * full_height / stiffness)


def smooth_barrier(energies, points):
    """Numerov integration from the anode side back to the cathode side."""
    x = np.linspace(-8 * decay_length, 8 * decay_length, points)
    h = x[1] - x[0]
    potential = (-band_depth + full_height / np.cosh(x / decay_length) ** 2
                 - bias / 2 * np.tanh(x / decay_length))
    k_left = np.sqrt(2 * (energies - potential[0]) / hbar2_over_m)
    k_right = np.sqrt(2 * (energies - potential[-1]) / hbar2_over_m)
    weight = 1 + h * h / 6 * (energies - potential[:, None]) / hbar2_over_m
    after = np.exp(1j * k_right * x[-1])
    here = np.exp(1j * k_right * x[-2])
    for i in range(points - 2, 0, -1):
        before = ((12 - 10 * weight[i]) * here
                  - weight[i + 1] * after) / weight[i - 1]
        after, here = here, before
    incoming = ((after - here * np.exp(-1j * k_left * h))
                / (np.exp(1j * k_left * x[1])
                   - np.exp(1j * k_left * (x[0] - h))))
    return k_right / k_left / np.abs(incoming) ** 2


nodes, node_weights = np.polynomial.legendre.leggauss(24)
energies = bias / 2 * nodes
smooth_t = smooth_barrier(energies, 4001)
smooth_fine = smooth_barrier(energies, 8001)
smooth_shift = np.max(np.abs(smooth_t / smooth_fine - 1))
assert smooth_shift < 1e-3, smooth_shift
assert np.all(np.diff(smooth_fine) > 0)
smooth_area = bias / 2 * node_weights @ smooth_fine
smooth_share = (bias / 2 * node_weights @ ((energies - mu_a) * smooth_fine)
                / (bias * smooth_area))
assert smooth_share > 0.5

# ---------- neglected effects: image force, modes, phonons, silicon cathode -----
e_squared = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm
optical_permittivity = 2.1                        # rough
image_lowering = e_squared * np.log(2) / (optical_permittivity * thickness)
image_area, image_share = window_and_share(
    lambda e: spot(e, phi - image_lowering), bias)

radius = 0.6                                      # rough
mode_gap = (hbar2_over_m / 2 * (jn_zeros(1, 1)[0] ** 2 - jn_zeros(0, 1)[0] ** 2)
            / radius ** 2)
mode_area = 2 * window_and_share(lambda e: spot(e, phi + mode_gap), bias)[0]

phonon = 0.15                                     # rough
phonon_share = share - phonon / bias
phonons_to_half = (share - 0.5) * bias / phonon

degeneracy = 0.1                                  # rough
silicon_area, silicon_share = window_and_share(spot, bias, mu_c - degeneracy)

# ---------- printed numbers ----------
print(f"bias: {bias:.2f} V")
print(f"barrier top above window middle: {phi:.2f} eV")
print(f"hbar*omega: {hbar_omega:.2f} eV")
print(f"effective mass: {mass_ratio:.2f} free masses")
print(f"oxide thickness: {thickness:.2f} nm")
print(f"mean field: {bias / thickness * 10:.2f} MV/cm")
print(f"alpha: {alpha:.4f} 1/eV")
print(f"u = alpha*eV: {alpha * bias:.4f}")
print(f"barrier width at mu_C: {2 * np.sqrt(2 * (phi - mu_c) / stiffness):.3f} nm")
print(f"T at mu_A: {spot(mu_a):.3e}")
print(f"T at window middle: {spot(0.0):.3e}")
print(f"T at mu_C: {spot(mu_c):.4f}")
print(f"integral of T over window: {area:.5f} eV")
print(f"conductance quantum 2e^2/h: {quantum * 1e6:.3f} uS")
print(f"current: {current * 1e6:.4f} uA")
print(f"conductance I/V: {current / bias * 1e6:.4f} uS")
print(f"total power: {power * 1e6:.4f} uW")
print(f"anode power: {power_anode * 1e6:.4f} uW")
print(f"anode power, converted: {power_anode * 1e7:.3f} erg/s")
print(f"cathode power: {power_cathode * 1e6:.4f} uW")
print(f"anode share: {share:.4f}")
print(f"mean energy released in anode: {share * bias:.4f} eV per electron")
print(f"upper bound on share: {bound:.4f}")
for volts in (0.1, 0.5):
    print(f"anode share at {volts:.1f} V: {window_and_share(spot, volts)[1]:.4f}")
print(f"share at {small_bias:.2f} V, integral: {small_share:.5f}")
print(f"share at {small_bias:.2f} V, small-bias law: {small_law:.5f}")
print(f"chain test, anode share from evolution: {chain_share:.4f}")
print(f"chain test, anode share from integrals: {chain_share_predicted:.4f}")
print(f"parabola test, largest relative error of T: {parabola_error:.1e}")
print(f"lowest share, 2000 random increasing T: {lowest_random:.4f}")
print(f"share with resonance 0.3 eV below middle, half-width 0.1 eV, 1 V: "
      f"{resonance_share:.4f}")
print(f"300 K: current ratio {warm_area / area:.4f}, share {warm_share:.4f}")
print(f"electrode band depth below middle: {band_depth:.1f} eV")
print(f"smooth barrier decay length: {decay_length:.3f} nm")
print(f"smooth barrier: current ratio {smooth_area / area:.4f}, "
      f"share {smooth_share:.4f}")
print(f"smooth barrier, relative shift of T on halving step: {smooth_shift:.1e}")
print(f"optical permittivity: {optical_permittivity:.1f}")
print(f"image lowering at mid-oxide: {image_lowering:.3f} eV")
print(f"image force: current ratio {image_area / area:.3f}, "
      f"share {image_share:.4f}")
print(f"spot radius: {radius:.2f} nm")
print(f"hard-wall gap to next two transverse modes: {mode_gap:.3f} eV")
print(f"next two modes, current relative to first: {mode_area / area:.1e}")
print(f"phonon energy: {phonon:.2f} eV")
print(f"share if each electron loses one phonon in spot: {phonon_share:.4f}")
print(f"phonons per electron that bring share to half: {phonons_to_half:.2f}")
print(f"silicon cathode, occupied depth: {degeneracy:.2f} eV")
print(f"silicon cathode: current ratio {silicon_area / area:.4f}, "
      f"share {silicon_share:.4f}")
print("finished without a failed check")
```

Printed output:

```
bias: 1.00 V
barrier top above window middle: 0.80 eV
hbar*omega: 1.00 eV
effective mass: 0.50 free masses
oxide thickness: 2.50 nm
mean field: 4.00 MV/cm
alpha: 6.2832 1/eV
u = alpha*eV: 6.2832
barrier width at mu_C: 0.605 nm
T at mu_A: 2.835e-04
T at window middle: 6.519e-03
T at mu_C: 0.1318
integral of T over window: 0.02245 eV
conductance quantum 2e^2/h: 77.481 uS
current: 1.7396 uA
conductance I/V: 1.7396 uS
total power: 1.7396 uW
anode power: 1.4563 uW
anode power, converted: 14.563 erg/s
cathode power: 0.2833 uW
anode share: 0.8371
mean energy released in anode: 0.8371 eV per electron
upper bound on share: 0.8427
anode share at 0.1 V: 0.5517
anode share at 0.5 V: 0.7250
share at 0.05 V, integral: 0.52597
share at 0.05 V, small-bias law: 0.52601
chain test, anode share from evolution: 0.5708
chain test, anode share from integrals: 0.5708
parabola test, largest relative error of T: 2.2e-05
lowest share, 2000 random increasing T: 0.5148
share with resonance 0.3 eV below middle, half-width 0.1 eV, 1 V: 0.2502
300 K: current ratio 1.0354, share 0.8494
electrode band depth below middle: 5.0 eV
smooth barrier decay length: 1.330 nm
smooth barrier: current ratio 0.9302, share 0.8457
smooth barrier, relative shift of T on halving step: 2.5e-08
optical permittivity: 2.1
image lowering at mid-oxide: 0.190 eV
image force: current ratio 2.874, share 0.8262
spot radius: 0.60 nm
hard-wall gap to next two transverse modes: 1.884 eV
next two modes, current relative to first: 1.6e-05
phonon energy: 0.15 eV
share if each electron loses one phonon in spot: 0.6871
phonons per electron that bring share to half: 2.25
silicon cathode, occupied depth: 0.10 eV
silicon cathode: current ratio 0.4499, share 0.9547
finished without a failed check
```
